# Square-root magnetoresistance of a film with balanced electron and hole regions: verification in Python

```python
# RESULT UNDER TEST
# A two-dimensional film of hole and electron regions with equal mobility
# magnitude mu, whose materials can be exchanged without changing the
# effective tensor, and which is isotropic, has
#     rho_e = sqrt(rho_1 rho_2) sqrt(1 + beta^2),  beta = mu B,
# and no effective Hall resistivity.
# Symbols: s = zero-field sheet conductivity of a region, eta = +1 for holes
# and -1 for electrons, R = rotation by +90 degrees, B along +z;
# local conductivity tensor = s (1 - eta beta R) / (1 + beta^2).
# The effective tensor is computed by finite elements from div J = 0 and
# curl E = 0 on a periodic cell; the solver makes no use of duality.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

STIFF = np.array([[1.0, -1.0], [-1.0, 1.0]])
MASS = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
MIXED = np.array([[-0.5, -0.5], [0.5, 0.5]])
FORM_XX = np.kron(MASS, STIFF)
FORM_YY = np.kron(STIFF, MASS)
FORM_HALL = np.kron(MIXED, MIXED.T) - np.kron(MIXED.T, MIXED)


def solve_film(pattern, s_hole, s_elec, beta_hole, beta_elec, n):
    """Return effective conductivity tensor, heat per element, tile mesh.

    pattern[ix, iy] holds eta of square tiles of unit side; n elements per
    tile side, crowded towards the tile edges to resolve corner fields.
    Heat is summed over unit mean fields applied along x and along y.
    """
    pattern = np.asarray(pattern)
    tiles = pattern.shape[0]
    t = np.linspace(0, 1, n + 1)
    mesh = t**4 / (t**4 + (1 - t)**4)
    width = np.diff(mesh)
    width = np.tile((width + width[::-1]) / 2, tiles)
    m = tiles * n
    hx, hy = np.meshgrid(width, width, indexing="ij")
    eta = np.kron(pattern, np.ones((n, n)))
    beta = np.where(eta > 0, beta_hole, beta_elec)
    diag = np.where(eta > 0, s_hole, s_elec) / (1 + beta**2)
    hall = -eta * beta * diag

    def column(values):
        return values.ravel()[:, None, None]

    local = (column(diag * hy / hx) * FORM_XX
             + column(diag * hx / hy) * FORM_YY
             + column(hall) * FORM_HALL)
    i, j = np.indices((m, m)).reshape(2, -1)
    ip, jp = (i + 1) % m, (j + 1) % m
    nodes = np.stack([i * m + j, ip * m + j, i * m + jp, ip * m + jp], axis=1)
    # Nodal values of the linear potentials x and y, relative to each element
    ramp = np.zeros((m * m, 4, 2))
    ramp[:, 1, 0] = ramp[:, 3, 0] = hx.ravel()
    ramp[:, 2, 1] = ramp[:, 3, 1] = hy.ravel()
    rows = np.broadcast_to(nodes[:, :, None], local.shape).ravel()
    cols = np.broadcast_to(nodes[:, None, :], local.shape).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(m * m, m * m)).tocsc()
    rhs = np.zeros((m * m, 2))
    np.add.at(rhs, nodes, -(local @ ramp))
    lu = splu(matrix[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    periodic = np.zeros((m * m, 2))
    periodic[1:] = lu.solve(rhs[1:])
    potential = ramp + periodic[nodes]
    flux = local @ potential
    sigma = np.einsum("eaj,eai->ji", ramp, flux) / tiles**2
    heat = np.einsum("eai,eai->e", potential, flux).reshape(m, m)
    return sigma, heat, mesh


checker = np.array([[1, -1], [-1, 1]])
stripes = np.array([[1, 1], [-1, -1]])
lopsided = np.array([[1, 1, -1], [1, -1, -1], [1, 1, 1]])

# ---- Example parameters: round, rough values for gated graphene ----
density_cm2 = 1e12
mobility_cm2 = 1e4
tile_um = 20.0
junction_nm = 50.0
temperature = 300.0
velocity = 1e6
fields = [0.5, 1.0, 2.0]
e, hbar, k_B = const.e, const.hbar, const.k
density = density_cm2 * 1e4
mobility = mobility_cm2 * 1e-4
rho0 = 1 / (density * e * mobility)
print(f"carrier density in each tile: {density_cm2:.1e} cm^-2")
print(f"mobility magnitude: {mobility_cm2:.0f} cm^2/Vs")
print(f"tile side: {tile_um:.0f} um; junction width: {junction_nm:.0f} nm")
print(f"temperature: {temperature:.0f} K; band velocity: {velocity:.1e} m/s")
print(f"zero-field sheet resistance rho0: {rho0:.1f} ohm/sq")

# ---- Checkerboard: field equations against the square-root law ----
for B in fields:
    beta = mobility * B
    sigma, heat, mesh = solve_film(checker, 1, 1, beta, beta, 60)
    rho = np.linalg.inv(sigma)
    law = np.sqrt(1 + beta**2)
    assert abs(rho[0, 0] / law - 1) < 0.02   # discretization error
    assert abs(rho[1, 1] / law - 1) < 0.02
    assert abs(rho[1, 0]) < 0.02 * law and abs(rho[0, 1]) < 0.02 * law
    print(f"B = {B:.1f} T, beta = {beta:.1f}: rho_e/rho0 law {law:.4f}, "
          f"field solver {rho[0, 0]:.4f}")
    print(f"   sheet resistance by the law: {rho0 * law:.1f} ohm/sq")
sigma_fine, heat_fine, rho_fine = sigma, heat, rho
coarse = np.linalg.inv(solve_film(checker, 1, 1, beta, beta, 30)[0])
print(f"same solver, half as many elements per side, {B:.1f} T: "
      f"{coarse[0, 0]:.4f}")

# ---- Corner exponent from the heat in boxes around one corner ----
exponent = 2 / np.pi * np.arcsin(1 / np.sqrt(1 + beta**2))
n = 60
box = [heat_fine[n - k:n + k, n - k:n + k].sum() for k in (10, 20)]
slope = np.log(box[1] / box[0]) / np.log(mesh[20] / mesh[10])
assert abs(slope - 2 * exponent) < 0.05      # finite boxes and mesh
print(f"corner exponent lambda at {B:.1f} T: {exponent:.4f}")
print(f"heat exponent 2 lambda: formula {2 * exponent:.3f}, "
      f"solver {slope:.3f}")

# ---- Unequal densities, equal mobilities ----
s1, s2, beta_test = 1.5, 0.6, 1.0
rho_uneq = np.linalg.inv(
    solve_film(checker, s1, s2, beta_test, beta_test, 48)[0])
law_uneq = np.sqrt((1 + beta_test**2) / (s1 * s2))
assert abs(rho_uneq[0, 0] / law_uneq - 1) < 0.02
assert abs(rho_uneq[1, 0]) < 0.02 * law_uneq
print(f"unequal densities: s1 = {s1}, s2 = {s2}, beta = {beta_test} "
      "(dimensionless)")
print(f"   resistivity: law {law_uneq:.4f}, solver {rho_uneq[0, 0]:.4f}")

# ---- Exchange relation for a pattern without equivalence ----
original = solve_film(lopsided, s1, s2, beta_test, beta_test, 36)[0]
exchanged = solve_film(-lopsided, s1, s2, beta_test, beta_test, 36)[0]
c_squared = s1 * s2 / (1 + beta_test**2)
predicted = c_squared * original.T / np.linalg.det(original)
mismatch = np.abs(exchanged - predicted).max() / np.sqrt(c_squared)
assert mismatch < 0.02
assert np.abs(exchanged - original).max() > 0.1 * np.sqrt(c_squared)
print("electron area share of lopsided pattern: "
      f"{np.mean(lopsided < 0):.4f}")
print(f"exchange relation, largest error relative to c: {mismatch:.5f}")

# ---- Equal densities: determinant for unequal area fractions ----
sigma_lop = solve_film(lopsided, 1, 1, beta, beta, 36)[0]
det_ratio = np.linalg.det(sigma_lop) * (1 + beta**2)
rho_lop = np.linalg.inv(sigma_lop)
assert abs(det_ratio - 1) < 0.02
assert abs(rho_lop[1, 0] - rho_lop[0, 1]) / 2 > 0.1
print(f"lopsided pattern, equal densities, beta = {beta:.1f}: "
      f"det/c^2 = {det_ratio:.4f}")
print(f"   rho_xx/rho0 = {rho_lop[0, 0]:.4f}, antisymmetric Hall part/rho0 = "
      f"{(rho_lop[1, 0] - rho_lop[0, 1]) / 2:.4f}")

# ---- Stripes: equivalent but anisotropic ----
rho_str = np.linalg.inv(solve_film(stripes, 1, 1, beta, beta, 20)[0])
assert abs(rho_str[0, 0] / (1 + beta**2) - 1) < 1e-5
assert abs(rho_str[1, 1] - 1) < 1e-5
print(f"stripes, beta = {beta:.1f}: across {rho_str[0, 0]:.4f} rho0, "
      f"along {rho_str[1, 1]:.4f} rho0")

# ---- Size of neglected effects at the largest field ----
k_F = np.sqrt(np.pi * density)
E_F = hbar * velocity * k_F
free_path = hbar * k_F * mobility / e
tile = tile_um * 1e-6
junction = junction_nm * 1e-9
print(f"Fermi energy: {E_F / e:.4f} eV; thermal energy: "
      f"{k_B * temperature / e:.4f} eV")
print(f"mean free path: {free_path * 1e9:.1f} nm; divided by tile side: "
      f"{free_path / tile:.5f}")
cut = max(free_path, junction) / tile
corner_share = 4 * box[0] / heat_fine.sum() * (cut / mesh[10])**(2 * exponent)
print(f"share of heat within that distance of corners, {B:.1f} T: "
      f"{100 * corner_share:.2f} %")

# Thermal electrons and holes of a linear band with fourfold degeneracy
energy = np.linspace(0, 60, 6001)
scale = 2 / np.pi * (k_B * temperature / (hbar * velocity))**2


def carriers(level):
    return scale * trapezoid(energy / (1 + np.exp(energy - level)), energy)


level0 = brentq(lambda q: carriers(q) - carriers(-q) - density, 0, 30)
major, minor = carriers(level0), carriers(-level0)
thermal_rho = (1 + beta**2) / (e * mobility * np.sqrt(
    (major + minor)**2 + beta**2 * (major - minor)**2))
change = thermal_rho / (rho0 * np.sqrt(1 + beta**2)) - 1
print(f"thermal minority/majority density: {minor / major:.3e}")
print(f"   resulting change of rho_e at {B:.1f} T: {100 * change:.3f} %")

# Junction with net density varying linearly through zero, zero field.
# Diffusive estimate: far too low for a junction narrower than the mean free
# path, as here, where obliquely incident carriers are mostly reflected.
levels = np.linspace(0, level0, 400)
up = np.array([carriers(q) for q in levels])
down = np.array([carriers(-q) for q in levels])
excess = junction * trapezoid((major + minor) / (up + down) - 1,
                              (up - down) / density)
print(f"zero-field excess length of one junction, diffusive underestimate: {excess * 1e9:.1f} nm, "
      f"{100 * excess / tile:.3f} % of a tile")

# Thermal damping of Landau oscillations, at the zero-temperature Fermi energy.
# At the lower chemical potential of the warm film the factor is tens of times
# larger, but still negligible.
cyclotron = hbar * e * B * velocity**2 / E_F
damping_arg = 2 * np.pi**2 * k_B * temperature / cyclotron
damping = damping_arg / np.sinh(damping_arg)
print(f"Landau spacing at the Fermi energy, {B:.1f} T: "
      f"{1e3 * cyclotron / e:.2f} meV")
print(f"thermal damping factor of Landau oscillations at the zero-temperature Fermi energy: {damping:.2e}")

# Hole mobility 5 % above and electron mobility 5 % below the mean
offset = 0.05
rho_mis = np.linalg.inv(solve_film(
    checker, 1 + offset, 1 - offset,
    beta * (1 + offset), beta * (1 - offset), 60)[0])
print(f"mobilities {100 * offset:.0f} % above and below the mean, {B:.1f} T:")
print(f"   change of rho_xx: {100 * (rho_mis[0, 0] / rho_fine[0, 0] - 1):.2f}"
      f" %; Hall rho_yx/rho0: {rho_mis[1, 0]:.4f}")

print("all assertions hold")
```

Output:

```
carrier density in each tile: 1.0e+12 cm^-2
mobility magnitude: 10000 cm^2/Vs
tile side: 20 um; junction width: 50 nm
temperature: 300 K; band velocity: 1.0e+06 m/s
zero-field sheet resistance rho0: 624.2 ohm/sq
B = 0.5 T, beta = 0.5: rho_e/rho0 law 1.1180, field solver 1.1181
   sheet resistance by the law: 697.8 ohm/sq
B = 1.0 T, beta = 1.0: rho_e/rho0 law 1.4142, field solver 1.4145
   sheet resistance by the law: 882.7 ohm/sq
B = 2.0 T, beta = 2.0: rho_e/rho0 law 2.2361, field solver 2.2364
   sheet resistance by the law: 1395.6 ohm/sq
same solver, half as many elements per side, 2.0 T: 2.2373
corner exponent lambda at 2.0 T: 0.2952
heat exponent 2 lambda: formula 0.590, solver 0.593
unequal densities: s1 = 1.5, s2 = 0.6, beta = 1.0 (dimensionless)
   resistivity: law 1.4907, solver 1.4908
electron area share of lopsided pattern: 0.3333
exchange relation, largest error relative to c: 0.00017
lopsided pattern, equal densities, beta = 2.0: det/c^2 = 0.9999
   rho_xx/rho0 = 1.7581, antisymmetric Hall part/rho0 = 1.3877
stripes, beta = 2.0: across 5.0000 rho0, along 1.0000 rho0
Fermi energy: 0.1167 eV; thermal energy: 0.0259 eV
mean free path: 116.7 nm; divided by tile side: 0.00583
share of heat within that distance of corners, 2.0 T: 5.96 %
thermal minority/majority density: 1.555e-03
   resulting change of rho_e at 2.0 T: -0.062 %
zero-field excess length of one junction, diffusive underestimate: 79.2 nm, 0.396 % of a tile
Landau spacing at the Fermi energy, 2.0 T: 11.28 meV
thermal damping factor of Landau oscillations at the zero-temperature Fermi energy: 2.07e-18
mobilities 5 % above and below the mean, 2.0 T:
   change of rho_xx: -0.07 %; Hall rho_yx/rho0: 0.1000
all assertions hold
```
